**Kittel's stripe width in a ferroelectric plate: numerical test and example**

The program tests $w=\sqrt{\ell d}$ with $\ell=\pi^3\varepsilon_0(1+g)\gamma/(7\zeta(3)P^2)$. Here $w$ is the stripe width, $d$ the plate thickness, $\gamma$ the wall energy per wall area, $P$ the spontaneous polarization and $g=\sqrt{\varepsilon_x\varepsilon_z}$. It asserts that the Fourier-series depolarization energy agrees with a two-dimensional finite-volume Poisson solution for thick and thin plates; the largest mismatch is 0.010%. It also asserts the surface field, the peak potential, the uniform-plate limit, the equality of wall and depolarization energies, and the exponent 1/2. For a 25 nm plate with rough lead titanate values, the output gives $w=4.32$ nm and a total energy of 1505 mJ/m². Further lines size some of the neglected effects: a quartic Landau well raises the width to at least 5.09 nm at fixed $\gamma$, diffuse walls lower it to 4.16 nm if the induced polarization costs no gradient energy, and half screening doubles it.

## Verification by program

```python
"""
Kittel law for 180-degree stripes in an electrode-free ferroelectric plate.
Result under test, for plates much thicker than the stripes are wide:
    w = sqrt(ell*d),  ell = pi^3 eps0 (1+g) gamma / (7 zeta(3) P^2)
w: width of one stripe, d: plate thickness, P: spontaneous polarization
(normal to the faces), gamma: wall energy per wall area,
ex, ez: in-plane and normal relative permittivities,
g = sqrt(ex*ez), s = sqrt(ex/ez). Outside the plate is vacuum.
Energies are per plate area and include both faces, unless stated.
"""
import numpy as np
from mpmath import catalan
from scipy.constants import epsilon_0 as eps0
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve
from scipy.special import zeta

pi = np.pi
G = float(catalan)


def dep_energy(width, thick, pol, ex, ez, share=0.5, nmax=6000):
    """Fourier-series depolarization energy; share = fraction of up stripes."""
    n = np.arange(1, nmax + 1)
    k = pi * n / width
    charge = 4 * pol * np.sin(pi * n * share) / (pi * n)
    stiffness = eps0 * k * (1 + np.sqrt(ex * ez)
                            / np.tanh(k * np.sqrt(ex / ez) * thick / 2))
    mean = pol * (2 * share - 1)
    return (np.sum(charge**2 / (2 * stiffness))
            + mean**2 * thick / (2 * eps0 * ez))


def slope_thick(pol, ex, ez):
    """Closed form of (depolarization energy)/(stripe width), thick plate."""
    return 7 * zeta(3) * pol**2 / (pi**3 * eps0 * (1 + np.sqrt(ex * ez)))


def solve_plate(thick, ex, ez, cells=60):
    """Finite-volume Poisson solution with w = P = eps0 = 1.
    x runs from a stripe centre (no flux) to a wall (zero potential);
    z runs from the midplane (zero potential) through the face to vacuum."""
    h = 0.5 / cells
    face = round(thick / 2 / h)
    top = face + round(2.5 / h)
    inside = np.arange(top) < face
    fz = np.where(inside, ez, 1.0)
    fx = np.where(inside, ex, 1.0)
    kz = diags([-fz[1:-1], fz[:-1] + fz[1:], -fz[1:-1]], [-1, 0, 1])
    dx = 2 * np.ones(cells)
    dx[0], dx[-1] = 1, 3
    off = -np.ones(cells - 1)
    kx = diags([off, dx, off], [-1, 0, 1])
    matrix = kron(kz, eye(cells)) + kron(diags(0.5 * (fx[:-1] + fx[1:])), kx)
    rhs = np.zeros((top - 1, cells))
    rhs[face - 1, :] = h
    phi = spsolve(matrix.tocsc(), rhs.ravel()).reshape(top - 1, cells)
    return phi, face - 1, h


# --- electrostatics: series and closed forms against the Poisson solution ---
worst = 0.0
for thick, ex, ez in [(3.0, 3.0, 2.0), (0.5, 3.0, 2.0), (3.0, 120.0, 80.0)]:
    phi, j, h = solve_plate(thick, ex, ez)
    numeric = phi[j].mean()
    series = eps0 * dep_energy(1.0, thick, 1.0, ex, ez)
    worst = max(worst, abs(numeric / series - 1))
    if thick == 3.0:
        root, ratio = np.sqrt(ex * ez), np.sqrt(ex / ez)
        assert abs(numeric / (eps0 * slope_thick(1.0, ex, ez)) - 1) < 3e-3
        peak = 4 * G / (pi**2 * (1 + root))
        assert abs(phi[j, 0] / peak - 1) < 1e-2
        field = (3 * phi[j] - 4 * phi[j - 1] + phi[j - 2]) / (2 * h)
        for column in (0, 30):
            assert abs(field[column] * (1 + root) / ratio - 1) < 1e-2
# The grid step is w/120, and the potential has a weak corner singularity.
assert worst < 3e-3

# Uniform plate: minimize field energy plus response energy directly.
chi_test = 1.0
uniform = minimize_scalar(
    lambda p: (1 + p)**2 / 2 + p**2 / (2 * chi_test)).fun
wide = eps0 * dep_energy(2000.0, 1.0, 1.0, 3.0, 1 + chi_test, nmax=400000)
assert abs(wide / uniform - 1) < 1e-2   # fringes at walls scale as d/w

# --- worked example: rough lead-titanate values at room temperature ---
P, gamma, ex, ez, gap = 0.75, 0.130, 120.0, 80.0, 3.4
d = 25e-9
g, s = np.sqrt(ex * ez), np.sqrt(ex / ez)
a = slope_thick(P, ex, ez)
ell = pi**3 * eps0 * (1 + g) * gamma / (7 * zeta(3) * P**2)


def kittel(thick):
    return np.sqrt(ell * thick)


def best_width(thick, dep):
    """Width that minimizes wall energy plus dep(width), found numerically."""
    centre = np.log(kittel(thick))
    fit = minimize_scalar(
        lambda u: gamma * thick / np.exp(u) + dep(np.exp(u)),
        bounds=(centre - 1.5, centre + 1.5), method="bounded",
        options={"xatol": 1e-9})
    return np.exp(fit.x)


def full_width(thick):
    return best_width(thick, lambda v: dep_energy(v, thick, P, ex, ez))


w = kittel(d)
w_full = full_width(d)
assert abs(w_full / w - 1) < 1e-3
table = np.array([10e-9, 25e-9, 100e-9, 400e-9])
widths = np.array([full_width(t) for t in table])
exponent = np.polyfit(np.log(table), np.log(widths), 1)[0]
assert abs(exponent - 0.5) < 1e-3
F_wall = gamma * d / w_full
F_dep = dep_energy(w_full, d, P, ex, ez)
assert abs(F_wall / F_dep - 1) < 2e-3
assert abs((F_wall + F_dep) / (2 * np.sqrt(a * gamma * d)) - 1) < 1e-3
for share in (0.40, 0.45, 0.49, 0.51, 0.55):
    assert dep_energy(w, d, P, ex, ez, share) > dep_energy(w, d, P, ex, ez)

# --- neglected effects ---
chi = ez - 1


def well(p):
    """Quartic Landau energy density above the spontaneous state."""
    return (p**2 - P**2)**2 / (8 * eps0 * chi * P**2)


step = 1e-3 * P
curvature = (well(P + step) - 2 * well(P) + well(P - step)) / step**2
assert abs(curvature * eps0 * chi - 1) < 1e-4
depth = well(0.0)
grid = np.linspace(0, P, 20001)
E_coercive = np.max(-np.gradient(well(grid), grid))
E_face = P * s / (eps0 * (1 + g))
response = eps0 * chi * E_face / P
swing = 2 * 4 * G * P * w / (pi**2 * eps0 * (1 + g))
d_gap = d * (gap / swing)**2

# Upper bound on the energy of one face: D_z = P*h(z) in each stripe, D_x
# from zero divergence, so its mean square is (P*h')^2 times that of a
# triangle wave with unit slopes.
x = (np.arange(20000) + 0.5) / 20000 * w
triangle2 = np.mean((x - w / 2)**2)


def face_bound(profile, derivative, density):
    local = quad(lambda t: density(P * profile(t)), 0, 30)[0]
    bend = quad(lambda t: derivative(t)**2, 0, 30)[0]
    bend *= P**2 * triangle2 / (2 * eps0 * ex)
    fit = minimize_scalar(lambda q: local * q * w + bend / (q * w),
                          bounds=(0.01, 3), method="bounded",
                          options={"xatol": 1e-8})
    return fit.fun


linear_trial = face_bound(lambda t: 1 - np.exp(-t), lambda t: np.exp(-t),
                          lambda p: (p - P)**2 / (2 * eps0 * chi))
landau_trial = face_bound(np.tanh, lambda t: 1 / np.cosh(t)**2, well)
# Control: in the linear case the trial must lie just above the true minimum.
assert 1.0 < linear_trial / (a * w / 2) < 1.10
landau_ratio = landau_trial / (a * w / 2)
assert landau_ratio < 1
w_landau = w / np.sqrt(landau_ratio)

# Diffuse walls: tanh(x/delta), delta from gamma and the same quartic well.
delta = gamma / quad(lambda t: 2 * well(P * np.tanh(t)), -20, 20)[0]


def diffuse_dep(width, core):
    N = 4096
    pos = 2 * width * (np.arange(N) + 0.5) / N
    local = pos % width
    charge = P * np.where(pos < width, 1, -1)
    charge = charge * np.tanh(local / core) * np.tanh((width - local) / core)
    amp = 2 * np.abs(np.fft.rfft(charge))[1:] / N
    k = pi * np.arange(1, N // 2 + 1) / width
    return np.sum(amp**2 / (2 * eps0 * k * (1 + g)))


assert abs(diffuse_dep(w, 1e-4 * w) / (a * w) - 1) < 1e-3
dep_drop = 1 - diffuse_dep(w, delta) / (a * w)
w_diffuse = best_width(d, lambda v: diffuse_dep(v, delta))

# Half of the bound charge compensated stripe by stripe on both faces.
w_screened = best_width(d, lambda v: dep_energy(v, d, P / 2, ex, ez))
assert abs(w_screened / w - 2) < 1e-2

nm = 1e9
print("INPUTS (rough, lead titanate regime)")
print(f"polarization P = {P*100:.0f} uC/cm2")
print(f"wall energy gamma = {gamma*1e3:.0f} mJ/m2")
print(f"permittivities ex, ez = {ex:.0f}, {ez:.0f}")
print(f"band gap = {gap:.1f} eV")
print(f"plate thickness d = {d*nm:.0f} nm")
print("KITTEL RESULT")
print(f"g = {g:.2f}, s = {s:.4f}")
print(f"zeta(3) = {zeta(3):.6f}, Catalan G = {G:.6f}")
print(f"7 zeta(3)/pi^3 = {7*zeta(3)/pi**3:.5f}")
print(f"energy slope a = {a*1e-6:.2f} mJ/m2 per nm")
print(f"length ell = {ell*nm:.4f} nm")
print(f"stripe width w, formula = {w*nm:.3f} nm")
print(f"stripe width w, full minimization = {w_full*nm:.3f} nm")
print(f"period 2w = {2*w*nm:.2f} nm")
print(f"wall energy per plate area = {F_wall*1e3:.1f} mJ/m2")
print(f"depolarization energy = {F_dep*1e3:.1f} mJ/m2")
print(f"total energy = {(F_wall+F_dep)*1e3:.1f} mJ/m2")
print(f"unpolarized plate, quartic well = {depth*d*1e3:.0f} mJ/m2")
print("THICKNESS TABLE (full minimization, unbranched stripes)")
for t, v in zip(table, widths):
    print(f"d = {t*nm:.0f} nm: w = {v*nm:.3f} nm")
print(f"fitted exponent = {exponent:.5f}")
print("LIMITS AND NEGLECTED EFFECTS")
for m in (2, 4):
    r = full_width(m * ell) / kittel(m * ell)
    print(f"d = {m} ell = {m*ell*nm:.2f} nm: w/Kittel = {r:.4f}")
print(f"field decay length w/(pi s) = {w/(pi*s)*nm:.2f} nm")
print(f"field inside face = {E_face*1e-8:.2f} MV/cm")
print(f"intrinsic coercive field = {E_coercive*1e-8:.2f} MV/cm")
print(f"linear normal response at face / P = {response:.3f}")
print(f"Landau/linear face energy, at most = {landau_ratio:.3f}")
print(f"w with Landau well, at least = {w_landau*nm:.2f} nm")
print(f"wall half-thickness delta = {delta*nm:.3f} nm")
print(f"diffuse walls lower F_dep by {dep_drop*100:.1f} percent")
print(f"w with diffuse walls = {w_diffuse*nm:.3f} nm")
print(f"w with half screening = {w_screened*nm:.2f} nm")
print(f"potential swing between stripes = {swing:.2f} V")
print(f"thickness where swing equals gap = {d_gap*nm:.1f} nm")
print(f"largest Poisson/series mismatch = {worst*100:.3f} percent")
print("all assertions hold")
```

It prints:

```
INPUTS (rough, lead titanate regime)
polarization P = 75 uC/cm2
wall energy gamma = 130 mJ/m2
permittivities ex, ez = 120, 80
band gap = 3.4 eV
plate thickness d = 25 nm
KITTEL RESULT
g = 97.98, s = 1.2247
zeta(3) = 1.202057, Catalan G = 0.915966
7 zeta(3)/pi^3 = 0.27138
energy slope a = 174.18 mJ/m2 per nm
length ell = 0.7463 nm
stripe width w, formula = 4.320 nm
stripe width w, full minimization = 4.320 nm
period 2w = 8.64 nm
wall energy per plate area = 752.4 mJ/m2
depolarization energy = 752.4 mJ/m2
total energy = 1504.8 mJ/m2
unpolarized plate, quartic well = 2513 mJ/m2
THICKNESS TABLE (full minimization, unbranched stripes)
d = 10 nm: w = 2.732 nm
d = 25 nm: w = 4.320 nm
d = 100 nm: w = 8.639 nm
d = 400 nm: w = 17.278 nm
fitted exponent = 0.50000
LIMITS AND NEGLECTED EFFECTS
d = 2 ell = 1.49 nm: w/Kittel = 1.0313
d = 4 ell = 2.99 nm: w/Kittel = 1.0038
field decay length w/(pi s) = 1.12 nm
field inside face = 10.48 MV/cm
intrinsic coercive field = 2.06 MV/cm
linear normal response at face / P = 0.978
Landau/linear face energy, at most = 0.721
w with Landau well, at least = 5.09 nm
wall half-thickness delta = 0.485 nm
diffuse walls lower F_dep by 12.5 percent
w with diffuse walls = 4.159 nm
w with half screening = 8.64 nm
potential swing between stripes = 2.74 V
thickness where swing equals gap = 38.4 nm
largest Poisson/series mismatch = 0.010 percent
all assertions hold
```
